# Exchange in a narrowing quantum well: exact, LDA and GGA limits

Before computing a thin electron layer with a semilocal functional, one must decide whether its exchange energy can be trusted or whether exact exchange is needed. The decision matters when layers of different thickness are compared, because the error can change along the series. A gas squeezed into a well at fixed areal density shows how large it can become. Exact exchange per electron settles at the two-dimensional value. The local-density approximation (LDA) diverges. A generalized-gradient approximation (GGA) diverges, stays finite or vanishes, according to its behaviour at large density gradient.

## Setting and theorem

**Assumptions.** A spin-unpolarized gas at zero temperature has fixed areal density $n$. It moves freely in a plane and is confined by hard walls to $0<z<L$. Only the lowest subband is filled, with orbital $\phi(z)=\sqrt{2/L}\,\sin(\pi z/L)$. All functionals are evaluated on this same density, and correlation is left out.

Energies are per electron. The Coulomb repulsion is $C/r$ with $C=e^2/(4\pi\varepsilon_0\varepsilon_r)$. With $t=z/L$, the volume density is

$$n(z)=\frac nL f(t),\qquad f(t)=2\sin^2\pi t,\qquad \int_0^1 f\,dt=1 .$$

The in-plane Fermi wave number follows from counting two spins per state, $n=2\pi k_F^2/(2\pi)^2$, so $k_F=\sqrt{2\pi n}$. The second subband is empty if the Fermi energy $\hbar^2k_F^2/2m=\hbar^2\pi n/m$ is below the spacing $3\hbar^2\pi^2/(2mL^2)$, that is, if $L<\sqrt{3\pi/(2n)}$. This holds for every sufficiently small $L$.

A GGA has the exchange energy

$$E_x=-AC\int n^{4/3}F(s)\,d^3r,\quad A=\frac34\Big(\frac3\pi\Big)^{1/3},\quad s=\frac{|\nabla n|}{S\,n^{4/3}},\quad S=2(3\pi^2)^{1/3},$$

where $F\ge0$ is continuous. LDA is $F=1$.

**Theorem.** As $L\to0$ at fixed $n$:

1. Exact exchange tends to $e_{2D}=-4Ck_F/(3\pi)$. More precisely, $0\le e_x-e_{2D}\le\frac{\pi}{2}d\,CnL$, with $d=\frac13-\frac5{4\pi^2}$.
2. LDA exchange tends to $-\infty$ as $L^{-1/3}$.
3. GGA exchange tends to $-\infty$ if $\sqrt s\,F(s)\to\infty$ as $s\to\infty$. It stays bounded if $\sqrt s\,F(s)$ is bounded, and has a finite limit if $\sqrt s\,F(s)\to c$.

The claim that GGAs diverge is therefore conditional. PBE and B88 do; PW91 does not.

## Exact exchange

**Lemma 1.** With $g(x)=\arccos x-x\sqrt{1-x^2}$ and $G(a)=\int_0^1\!\int_0^1 f(t)f(t')e^{-a|t-t'|}dt\,dt'$,

$$e_x=-\frac{2Ck_F}{\pi}\int_0^1 g(x)\,G(2k_FLx)\,dx. \tag{1}$$

*Proof.* The one-particle density matrix is $\phi(z)\phi(z')\gamma(\boldsymbol\rho)$, where $\boldsymbol\rho$ is the in-plane separation and

$$\gamma(\boldsymbol\rho)=2\int_{k<k_F}\frac{d^2k}{(2\pi)^2}e^{i\mathbf k\cdot\boldsymbol\rho}.$$

For an unpolarized determinant, exchange is $-\frac C4$ times the double integral of the squared density matrix over $|\mathbf r-\mathbf r'|$. Dividing by area and by $n$ gives

$$e_x=-\frac{C}{4n}\int d^2\rho\,|\gamma|^2\!\int\!\!\int dz\,dz'\,\frac{\phi^2(z)\phi^2(z')}{\sqrt{\rho^2+(z-z')^2}} .$$

The square $|\gamma|^2$ contains a factor 4 and two integrals over Fermi discs. The $\boldsymbol\rho$ integral is the planar Fourier transform $2\pi e^{-q|z-z'|}/q$, with $\mathbf q=\mathbf k-\mathbf k'$. The $z$ integrals turn the exponential into $G(qL)$. At fixed $\mathbf q$, the allowed $\mathbf k$ fill the overlap of two discs of radius $k_F$ whose centres are $q$ apart. Its area is $2k_F^2g(x)$, with $x=q/(2k_F)$. Hence

$$e_x=-\frac Cn\int\frac{2\pi q\,dq}{(2\pi)^4}\,\frac{2\pi}{q}\,2k_F^2\,g\,G
=-\frac{C}{4\pi^2n}\int_0^{2k_F}2k_F^2\,g\,G\,dq .$$

Putting $dq=2k_F\,dx$ and $n=k_F^2/(2\pi)$ gives (1). $\square$

**Proof of part 1.** At zero thickness $G=1$. Since $\int_0^1\arccos x\,dx=1$ and $\int_0^1x\sqrt{1-x^2}\,dx=\frac13$, the integral in (1) is $\frac23$, and $e_{2D}=-4Ck_F/(3\pi)$.

For $y\ge0$ one has $0\le1-e^{-y}\le y$. Averaging with $y=a|t-t'|$ gives $0\le1-G(a)\le a\,d$, where $d=\langle|t-t'|\rangle$. The weight $g$ is nonnegative, because $g'(x)=-2\sqrt{1-x^2}$ and $g(1)=0$. Therefore

$$0\le e_x-e_{2D}\le\frac{2Ck_F}{\pi}\,2k_FLd\int_0^1xg\,dx .$$

Here $\int_0^1x\arccos x\,dx=\pi/8$ and $\int_0^1x^2\sqrt{1-x^2}\,dx=\pi/16$, so the last integral is $\pi/16$. The bound is $Ck_F^2Ld/4=\frac\pi2d\,CnL$.

To find $d$, let $P(t)=\int_0^tf=t-w$, with $w=\sin(2\pi t)/(2\pi)$. A point $v$ lies between two independent positions with probability $2P(v)[1-P(v)]$. Integrating over $v$ gives the mean separation:

$$d=2\int_0^1(t-w)(1-t+w)\,dt=2\int_0^1\big(t-t^2-w+2tw-w^2\big)dt .$$

The integrals of $t-t^2$, $w$, $2tw$ and $w^2$ are $\frac16$, $0$, $-\frac1{2\pi^2}$ and $\frac1{8\pi^2}$. Thus $d=\frac13-\frac5{4\pi^2}=0.2067$. $\square$

The upper bound is also the leading correction: since $0\le y-(1-e^{-y})\le y^2/2$, what it leaves out is of order $L^2$.

**The form factor at finite width.** Define $h(t)=\int_0^1f(t')e^{-a|t-t'|}dt'$. Differentiating twice gives $h''-a^2h=-2af$. Since $f=1-\cos2\pi t$, a particular solution is

$$h_p=\frac2a-\frac{2a\cos2\pi t}{D},\qquad D=a^2+4\pi^2 .$$

By symmetry, $h=h_p+B\cosh[a(t-\frac12)]$. At $t=0$ every $t'$ lies to the right, so $h'(0)=ah(0)$. Because $h_p'(0)=0$, this gives $B=-h_p(0)e^{-a/2}$, with $h_p(0)=8\pi^2/(aD)$.

Now $G=\int fh\,dt$. The particular part gives $2/a+a/D$, because $\int f\cos2\pi t\,dt=-\frac12$. For the other part, two integrations by parts give $\int\cos(2\pi t)\cosh[a(t-\frac12)]dt=2a\sinh(a/2)/D$, so

$$\int_0^1f\cosh[a(t-\tfrac12)]\,dt=2\sinh\frac a2\Big(\frac1a-\frac aD\Big)=\frac{8\pi^2\sinh(a/2)}{aD}.$$

Using $2e^{-a/2}\sinh(a/2)=1-e^{-a}$,

$$G(a)=\frac2a+\frac aD-\frac{32\pi^4(1-e^{-a})}{a^2D^2}. \tag{2}$$

## Semilocal exchange

**Lemma 2.** Let $\lambda=(nL^2)^{-1/3}$ and $\sigma(t)=|f'|/(Sf^{4/3})$. Then $s=\lambda\sigma$ and

$$e_x^{GGA}=-AC\sqrt n\,\lambda^{1/2}\int_0^1f^{4/3}F(\lambda\sigma)\,dt. \tag{3}$$

*Proof.* The gradient is $nf'/L^2$, and $n(z)^{4/3}=(n/L)^{4/3}f^{4/3}$. Their ratio carries the factor $n^{-1/3}L^{-2/3}=\lambda$. The energy per electron carries $n^{-1}(n/L)^{4/3}L=(n/L)^{1/3}$, which equals $\sqrt n\,\lambda^{1/2}$. $\square$

**Proof of part 2.** For $F=1$, the standard beta integral gives

$$e_x^{LDA}=-AC\,\frac{2^{4/3}\,\Gamma(11/6)}{\sqrt\pi\,\Gamma(7/3)}\Big(\frac nL\Big)^{1/3}
=-0.8295\,C\Big(\frac nL\Big)^{1/3}. \tag{4}$$

$\square$

**Proof of part 3.** Write

$$\lambda^{1/2}F(\lambda\sigma)=\sigma^{-1/2}\big[\sqrt s\,F(s)\big]_{s=\lambda\sigma}.$$

As $L\to0$, $\lambda\to\infty$, and $s\to\infty$ at every interior point except the midplane, where $f'=0$. If the bracket tends to infinity, Fatou's lemma makes the integral in (3), multiplied by $\lambda^{1/2}$, diverge.

If the bracket never exceeds $M$, the integrand is at most

$$Mf^{4/3}\sigma^{-1/2}=M\sqrt S\,\frac{f^2}{\sqrt{|f'|}} .$$

This is integrable. At distance $u$ from the midplane it grows only as $u^{-1/2}$, and at the walls it vanishes. The energy is therefore bounded. If the bracket tends to $c$, dominated convergence gives

$$e_x^{GGA}\to-ACc\sqrt{Sn}\,K,\qquad K=\int_0^1\frac{f^2}{\sqrt{|f'|}}\,dt. \tag{5}$$

$\square$

**Remark: finite does not mean correct.** For $c=1$ the limit is $-2.039\,C\sqrt n$, whereas exact exchange gives $-1.064\,C\sqrt n$. Choosing $c=0.522$ would repair this profile, but not every profile. The proof of part 1 uses only a finite mean separation, so $e_{2D}$ does not depend on the shape of the profile. The number $K$ does. For $f=e^{-2|t|}$ on the whole line, the ground-state density of an attractive delta-function potential in $z$, $|f'|=2f$ and $K=\frac1{\sqrt2}\int e^{-3|t|}dt=\sqrt2/3$. This is less than half the hard-wall value, $1.110$.

## Three GGAs, three limits

**PBE.** Its $F$ is bounded and tends to $1.804$. By dominated convergence its energy becomes $1.804$ times the LDA energy. The gradient correction strengthens the divergence without changing its power. At $\lambda=10^6$ the computed ratio is $1.8040$.

**B88.** Its gradient term involves $x=|\nabla n_\uparrow|/n_\uparrow^{4/3}=2^{1/3}S\lambda\sigma$. Since $n_\uparrow^{4/3}x=|\nabla n_\uparrow|$, summing both spins gives, with $\beta$ the B88 parameter,

$$e_{grad}=-\frac Cn\int|n'(z)|\,\frac{\beta x}{1+6\beta x\,\mathrm{arsinh}\,x}\,dz .$$

At fixed $t$ away from the midplane, $\mathrm{arsinh}\,x=\ln\lambda+O(1)$, so the fraction tends to $1/(6\ln\lambda)$. The region $\sigma<\lambda^{-1/2}$ has a width of order $\lambda^{-1/2}$ and a bounded fraction, so it is negligible even after multiplication by $\ln\lambda$. Outside it $\mathrm{arsinh}\,x$ is at least of order $\frac12\ln\lambda$, which permits the limit under the integral. The density rises to $2n/L$ and falls again, so $\int|n'|dz=4n/L$, and

$$e_x^{B88}\simeq-\frac{2C}{3L\ln\lambda}. \tag{6}$$

This diverges faster than LDA. Equation (6) predicts that $2C/(3L|e_x|)$ rises with unit slope against $\ln\lambda$. Between $\lambda=10^6$ and $10^{10}$ the computed slope is $1.003$. Equation (6) holds only to leading logarithm: the energy itself is $0.68$ of (6) at $\lambda=100$, $0.83$ at $10^6$ and $0.89$ at $10^{10}$.

**PW91.** At large $s$ its $F$ falls as $s^{-2}$. What survives is a thin region at the midplane, where $s$ is small. There $f\simeq2$ and $|f'|\simeq4\pi^2u$, so $\sigma\simeq\sigma_1u$ with $\sigma_1=4\pi^2/(2^{4/3}S)$. Changing variable to $s=\lambda\sigma_1u$ on both sides of the midplane gives

$$e_x^{PW91}\simeq-AC\sqrt n\,\lambda^{-1/2}\,\frac{2\cdot2^{4/3}}{\sigma_1}\int_0^\infty F\,ds. \tag{7}$$

The extension to infinity is justified because $\sigma=\sigma_1\sin(\pi u)/[\pi\cos^{5/3}(\pi u)]\ge2\sigma_1u/\pi$. The integrand is thus dominated by a function falling as $(\lambda u)^{-2}$. The integral of $F$ is $20.61$, and the energy vanishes as $L^{1/3}$.

The decay begins late. In a scan over widths, PW91 first reaches $-3.63\,C\sqrt n$ near $\lambda=23$, about $3.4$ times the exact limit. A functional can thus avoid the divergence and still fail badly at finite width.

**Hybrids.** A global hybrid with a fixed fraction $\alpha<1$ of exact exchange keeps $1-\alpha$ of its semilocal part. If that part is PBE or B88, the hybrid still diverges.

## Why the limits differ

The exact exchange hole follows $|\gamma|^2$. Its in-plane size is of order $1/k_F$, which is fixed by $n$ and does not shrink with $L$. LDA assigns a hole of radius about $n(z)^{-1/3}\sim(L/n)^{1/3}$. It reads the growing volume density as electrons crowding together in all three directions, although their in-plane spacing has not changed.

The divergence of LDA belongs to fixed areal density. If the mean volume density $n_3=n/L$ is held fixed instead, (4) makes LDA exchange constant, while exact exchange tends to zero as $-1.064\,C\sqrt{n_3L}$. The absolute error of LDA is then finite, but the ratio of LDA to exact exchange still diverges, as $L^{-1/2}$. B88 exchange itself diverges even then, because $\lambda$ still tends to infinity and (6) contains $1/L$.

## A 10 nm semiconductor well

Take rough GaAs/AlGaAs values: effective mass $0.067\,m_e$, $\varepsilon_r=13$, barrier height $0.3$ eV, temperature $4.2$ K and $n=3\times10^{11}$ cm$^{-2}=0.003$ nm$^{-2}$. Then $C=110.77$ meV nm, $k_F=0.137$ nm$^{-1}$, and one subband is filled up to a hard-wall width of $39.6$ nm. The two-dimensional limit is

$$e_{2D}=-1.0638\times110.77\times\sqrt{0.003}=-6.45\ \text{meV}.$$

At $L=10$ nm, (4) gives $-0.8295\times110.8\times(0.0003)^{1/3}=-6.15$ meV. Equations (1) and (2) give $-5.55$ meV for exact exchange. The bound allows a rise above $e_{2D}$ of at most $0.3247\times110.8\times0.003\times10=1.08$ meV; the actual rise is $0.90$ meV.

With $n$ fixed and hard walls, the energies in meV are:

| $L$ (nm) | exact | LDA | PBE | PW91 |
|---|---|---|---|---|
| 20 | −4.90 | −4.88 | −5.24 | −5.23 |
| 10 | −5.55 | −6.15 | −6.92 | −6.88 |
| 5 | −5.96 | −7.75 | −9.31 | −9.13 |
| 2 | −6.25 | −10.52 | −13.97 | −13.14 |
| 0.1 | −6.44 | −28.55 | −48.17 | −21.58 |
| 0.01 | −6.45 | −61.51 | −109.25 | −13.78 |

The agreement of LDA at 20 nm is a crossing: LDA is slightly too weak there and 11% too strong, relative to exact exchange, at 10 nm. PBE is too strong by 7% and 25% at these widths. From 20 nm down, the PBE gradient correction makes exchange worse; at 30 nm, where LDA is 3% too weak, it improves it. The last two rows are formal, since an effective-mass model has no meaning at such widths.

**Finite barriers.** The barriers of a real well are finite. With a $0.3$ eV barrier and the same mass on both sides, 2.6% of the density lies outside the 10 nm well. Relative to hard walls, the magnitudes of exact, LDA and PBE exchange fall by 4%, 9% and 10%, to $5.33$, $5.61$ and $6.21$ meV. The LDA excess over exact exchange is then 5%, and that of PBE 17%. At a nominal 2 nm, 48% of the density is outside, and LDA gives $-6.39$ meV instead of the hard-wall $-10.52$ meV. Leakage keeps this model well away from the collapse, but PBE is still 39% too strong there. The equal masses are a simplification. A barrier mass of $0.096\,m_e$, closer to AlGaAs at this height, moves the 10 nm and 5 nm excesses by about one percentage point or less. At 2 nm it lowers the leakage to 42%, gives $-6.78$ meV for LDA and raises the PBE excess to 44%. At that width the level is also about 14% of the band gap, so the 2 nm numbers are only rough.

Some further effects, leaving correlation aside, can be estimated at 10 nm and $4.2$ K. Thermal smearing lowers the magnitude of two-dimensional exchange by 0.3%, and the second subband is practically empty. In the hard-wall well, Hartree repulsion, with compensating charge placed symmetrically outside, mixes in the third subband with amplitude $0.003$, which lowers the density at the midplane by twice that fraction, about 0.6%; with the finite barrier the density is wider and the drop larger, of order 1%. To leading order in $k_FL$ the exact-exchange potential cancels half of this Hartree potential, since $e_x$ rises as $\frac\pi2Cn\langle|z-z'|\rangle$ while the Hartree energy falls as $\pi Cn\langle|z-z'|\rangle$. The mixing grows as $L^3$, so the fixed sine profile describes a real well less well at 20 or 30 nm. The nonparabolicity scale, level over band gap, is about 2%; this is not itself an exchange error. Image charges, for a barrier permittivity of 12, strengthen exact exchange in the hard-wall well by about 5%, as much as the LDA excess found with finite barriers. At 300 K and the same density, $k_BT$ is $2.4$ times the Fermi energy and two-dimensional exchange falls to 45% of its cold value, so the zero-temperature results no longer apply.

## Consequence for the choice of functional

For one-subband layers whose density profiles have the same shape, the relative exchange error of LDA or a GGA depends only on $nL^2$, with $L$ the actual thickness of the density. Between different shapes $nL^2$ is only a guide. In the hard-wall example LDA is already 30% too strong at 5 nm, where $nL^2=0.075$. With the $0.3$ eV barriers the density spreads, and at a nominal 5 nm the excess is 13% for LDA and 32% for PBE. When total exchange, or its change with thickness, matters at small $nL^2$, exact exchange is the safe choice for the exchange part. A correlation functional that remains sound in two dimensions must then be chosen separately. The numerical output below also lists B88 and the remaining finite-barrier widths.

## Computed results

```
Dimensionless results (energy = -coefficient * C * stated factor)
2D exact coefficient, factor sqrt(n): 1.06385
LDA coefficient, factor (n/L)^(1/3): 0.82953
mean |z-z'|/L in the profile: 0.20668
exact first correction / (C n L): 0.32466
PBE/LDA energy ratio at lam=1e6: 1.80400
B88 slope of 2C/(3L|e|) against ln(lam): 1.0033
PW91 integral of F over s: 20.606
PW91 computed/asymptotic energy at lam=1e7: 1.00000
PW91 largest coefficient of sqrt(n): 3.626 at lam = 22.9
trial s^(-1/2) factor, limit coefficient of sqrt(n): 2.0390
Example inputs (rough GaAs/AlGaAs values)
mass 0.067 m_e, eps_r 13.0, barrier 0.3 eV, T 4.2 K
areal density: 3.0e+11 cm^-2 = 0.0030 nm^-2
C = e^2/(4 pi eps0 eps_r): 0.11077 eV nm
kF: 0.13729 nm^-1;  Fermi energy: 10.719 meV
largest one-subband hard-wall width: 39.63 nm
2D exact exchange: -6.4543 meV
PW91 peak width for this density: 0.167 nm
Hard walls: exchange per electron in meV; s = density-weighted mean
L=20 nm s=0.724 exact=-4.9025 LDA=-4.8821 PBE=-5.2359 B88=-5.3232 PW91=-5.2304
L=10 nm s=1.15 exact=-5.5522 LDA=-6.1511 PBE=-6.9232 B88=-7.1745 PW91=-6.8810
L=5 nm s=1.83 exact=-5.9631 LDA=-7.7498 PBE=-9.3065 B88=-10.0251 PW91=-9.1337
L=2 nm s=3.36 exact=-6.2467 LDA=-10.5182 PBE=-13.9691 B88=-16.6686 PW91=-13.1364
L=1 nm s=5.34 exact=-6.3485 LDA=-13.2520 PBE=-18.9753 B88=-25.7867 PW91=-16.6264
L=0.1 nm s=24.8 exact=-6.4435 LDA=-28.5507 PBE=-48.1704 B88=-142.5358 PW91=-21.5784
L=0.01 nm s=115 exact=-6.4532 LDA=-61.5105 PBE=-109.2525 B88=-1011.6688 PW91=-13.7789
Finite barriers (same mass in barrier): exchange in meV
L=10 nm level=34.21 meV outside=2.56% exact=-5.3285 LDA=-5.6130 PBE=-6.2098
L=5 nm level=89.63 meV outside=12.00% exact=-5.6371 LDA=-6.3917 PBE=-7.4166
L=2 nm level=204.46 meV outside=48.37% exact=-5.6137 LDA=-6.3860 PBE=-7.8065
L=1 nm level=266.23 meV outside=79.20% exact=-5.2373 LDA=-5.5069 PBE=-6.5384
Neglected effects for the 10 nm well
finite barrier changes exact, LDA, PBE by: -4.03, -8.75, -10.31 %
subband spacing with finite barrier: 98.38 meV
kT/EF at 4.2 K and 300 K: 0.0338, 2.412
2D exchange at 4.2 K and 300 K relative to T=0: 0.9970, 0.4466
second/first subband filling at 4.2 K: 2.2e-107; at 300 K: 0.0273
Hartree admixture of third subband, hard walls: amplitude 0.00295, probability 8.73e-06
nonparabolicity scale, level/gap (gap 1.4 eV): 2.44 %
image-charge factor (barrier eps_r 12.0): 4.00 %
```
